# Depolarised Oxygen Dipoles on a Square Lattice and the Work-Function Maximum: a numerical check

```python
"""Depolarised dipoles on a square lattice (Topping model).

Result under test, Gaussian-type electrostatics (Hartree atomic units):
    p = p0 / (1 + C alpha n^(3/2)),   work-function change = 4 pi n p,
    maximum at C alpha n^(3/2) = 2, where p = p0/3.
p0    : normal dipole of an isolated adsorbate, negative end outward
alpha : its polarizability (volume) along the normal
n     : adsorbates per area;  C : sum over the unit square lattice of 1/r^3
theta : coverage, n divided by the density of adsorption sites
x     : C alpha n^(3/2), the dimensionless depolarisation strength
The example uses nm, eV and e nm, with e^2/(4 pi eps0) in eV nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erfc


def unit_radii(reach):
    """Distances from the origin to all other unit-lattice points in a disc."""
    i = np.arange(-int(reach) - 1, int(reach) + 2)
    r = np.sqrt(i[:, None]**2 + i[None, :]**2).ravel()
    return r[(r > 0) & (r <= reach)]


# ---------- lattice constant C: fast series, direct sum, zeta functions ----------
def fast_series(max_r2):
    total = 4.0 / 3.0
    for i in range(-6, 7):
        for j in range(-6, 7):
            r2 = i * i + j * j
            if 0 < r2 <= max_r2:
                a = np.pi * r2
                tail = erfc(np.sqrt(a))
                total += np.exp(-a) / a + np.sqrt(np.pi) * tail / (2 * a**1.5)
                total += 2 * np.exp(-a) - 2 * np.sqrt(np.pi * a) * tail
    return 2 * np.pi * total


C = fast_series(30)
big_reach = 1000.5
C_direct = np.sum(unit_radii(big_reach)**-3.0) + 2 * np.pi / big_reach
s = mp.mpf(3) / 2
beta = (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
C_zeta = float(4 * mp.zeta(s) * beta)
assert abs(C - C_direct) < 2e-6
assert abs(C - C_zeta) < 1e-11

# ---------- potential step of a discrete dipole layer (p = 1, n = 1) ----------
grid = np.arange(-402, 403)
rho2 = (grid[:, None] - 0.3)**2 + (grid[None, :] - 0.1)**2
rho2 = rho2[rho2 < 400.0**2]


def layer_potential(z):
    return np.sum(z / (rho2 + z * z)**1.5) + 2 * np.pi * z / np.hypot(z, 400.0)


step = layer_potential(3.0) - layer_potential(-3.0)
assert abs(step / (4 * np.pi) - 1) < 1e-4

# ---------- sums over a lattice of given spacing for any pair kernel ----------
reach = 150.5
radii = unit_radii(reach)


def layer_sum(kernel, spacing):
    """Disc sum plus continuum tail for kernels that fall off as 1/R^3."""
    edge = reach * spacing
    tail = 2 * np.pi / spacing**2 * edge**2 * kernel(edge)
    return np.sum(kernel(radii * spacing)) + tail


def point_kernel(R):
    return 1 / (R * R * R)


def charge_pair_kernel(length):
    """Interaction of two parallel +/- charge pairs, per squared dipole."""
    return lambda R: 2 * (1 / R - 1 / np.sqrt(R * R + length**2)) / length**2


def mirror_kernel(height):
    """Neighbour plus its image; both dipoles at this height above the mirror."""
    z2 = 4 * height**2

    def kernel(R):
        q = R * R + z2
        return 1 / (R * R * R) + (R * R - 2 * z2) / (q * q * np.sqrt(q))
    return kernel


# two real charges close together must reproduce the point-dipole sum
assert abs(layer_sum(charge_pair_kernel(0.01), 1.0) / C - 1) < 2e-4

# ---------- example parameters (rough, oxygen on a Ni(100)-like surface) ----------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
site_spacing = 0.25                                          # nm
alpha = 0.0025                                               # nm^3
p0 = 0.004                                                   # e nm
temperature = 300.0                                          # K
n_sites = 1 / site_spacing**2
x_full = C * alpha * n_sites**1.5


def dipole_formula(theta):
    return p0 / (1 + x_full * theta**1.5)


def work_formula(theta):
    return 4 * np.pi * coulomb * n_sites * theta * dipole_formula(theta)


def work_iterated(theta, kernel):
    """Work-function change from explicit sums and iterated induction."""
    S = layer_sum(kernel, site_spacing / np.sqrt(theta))
    p = p0
    for _ in range(400):
        p += 0.1 * (p0 - alpha * S * p - p)
    return 4 * np.pi * coulomb * n_sites * theta * p


def peak_coverage(kernel):
    trial = np.linspace(0.05, 2.5, 50)
    best = trial[np.argmax([work_iterated(t, kernel) for t in trial])]
    found = minimize_scalar(lambda t: -work_iterated(t, kernel),
                            bounds=(best - 0.05, best + 0.05),
                            method="bounded", options={"xatol": 1e-7})
    return found.x, -found.fun


theta_peak = (2 / x_full)**(2 / 3)
work_peak = 4 * np.pi * coulomb * n_sites * theta_peak * p0 / 3
theta_found, work_found = peak_coverage(point_kernel)
assert abs(theta_found / theta_peak - 1) < 1e-4
assert abs(work_found / work_peak - 1) < 1e-5
theta_mirror, work_mirror = peak_coverage(mirror_kernel(0.0))
assert abs(theta_mirror / theta_peak - 2**(-2 / 3)) < 1e-4
image_height = 0.05                                          # nm
theta_image, work_image = peak_coverage(mirror_kernel(image_height))

# ---------- fixed sites: periodic cell with explicit pair couplings ----------
L = 12
cells = np.arange(-61, 62) * L
table = np.zeros((L, L))
cut = 60.0 * L
for i in range(L):
    for j in range(L):
        r = np.sqrt((i + cells[:, None])**2 + (j + cells[None, :])**2).ravel()
        r = r[(r > 0) & (r <= cut)]
        table[i, j] = np.sum(r**-3.0) + 2 * np.pi / (L * L * cut)
ix, iy = np.divmod(np.arange(L * L), L)
D = table[(ix[:, None] - ix) % L, (iy[:, None] - iy) % L]


def response_matrix(x):
    return np.eye(L * L) + x / C * D


def total_dipole(x, sites):
    """Sum of p/p0 over the occupied sites; x refers to full coverage."""
    A = response_matrix(x)[np.ix_(sites, sites)]
    return np.sum(np.linalg.solve(A, np.ones(len(sites))))


every = np.arange(L * L)
half = every[(ix + iy) % 2 == 0]
quarter = every[(ix % 2 == 0) & (iy % 2 == 0)]
for sites in (every, half, quarter):
    theta = len(sites) / L**2
    mean_p = total_dipole(x_full, sites) / len(sites)
    assert abs(mean_p - dipole_formula(theta) / p0) < 1e-5

# softest mode and stability limit
x_limit = 2 + np.sqrt(2)
x_test = 3.0
modes, vectors = np.linalg.eigh(response_matrix(x_test))
assert abs(modes[0] - (1 - x_test / x_limit)) < 1e-5
checkerboard = (-1.0)**(ix + iy) / L
assert abs(abs(vectors[:, 0] @ checkerboard) - 1) < 1e-6

# random filling of fixed sites never lowers the total dipole when stable,
# provided permanent and induced dipoles share the same pair couplings, as here
rng = np.random.default_rng(7)
smallest_gain = np.inf
for _ in range(3):
    order = rng.permutation(L * L)
    totals = [total_dipole(x_test, order[:k]) for k in range(1, L * L + 1)]
    smallest_gain = min(smallest_gain, np.min(np.diff(totals)))
assert smallest_gain > -1e-9
test_peak = (2 / x_test)**(2 / 3)
lattice_peak = test_peak / 3
lattice_full = 1 / (1 + x_test)
assert test_peak < 1 and lattice_peak > lattice_full
# the half-to-full gain changes sign at the stability limit
gain_below = total_dipole(x_limit - 0.1, every) - total_dipole(x_limit - 0.1, half)
gain_above = total_dipole(x_limit + 0.1, every) - total_dipole(x_limit + 0.1, half)
assert gain_below > 0 > gain_above

# ---------- sizes of neglected effects at half coverage ----------
samples = []
for _ in range(200):
    sites = rng.permutation(L * L)[:L * L // 2]
    samples.append(total_dipole(x_full, sites) / len(sites))
bare_half = 4 * np.pi * coulomb * n_sites * 0.5 * p0
work_random = bare_half * np.mean(samples)
error_random = bare_half * np.std(samples, ddof=1) / np.sqrt(len(samples))
half_spacing = site_spacing * np.sqrt(2)
pair_length = 0.1                                            # nm
S_half = layer_sum(point_kernel, half_spacing)
S_pair = layer_sum(charge_pair_kernel(pair_length), half_spacing)
field_half = coulomb * dipole_formula(0.5) * S_half          # V/nm
repulsion = 1e3 * coulomb * dipole_formula(0.25)**2 / (2 * site_spacing)**3
thermal = 1e3 * const.k * temperature / const.e

# ---------- report ----------
print(f"C, constant term only            {fast_series(0):.6f}")
print(f"C, with 4 nearest neighbours     {fast_series(1):.6f}")
print(f"C, with 8 neighbours             {fast_series(2):.6f}")
print(f"C, converged series              {C:.8f}")
print(f"C, direct sum with tail          {C_direct:.8f}")
print(f"C, zeta-function product         {C_zeta:.8f}")
print(f"potential step / (4 pi n p)      {step / (4 * np.pi):.6f}")
print(f"site spacing                     {site_spacing:.2f} nm")
print(f"site density                     {n_sites:.1f} nm^-2")
print(f"polarizability alpha             {alpha:.4f} nm^3")
print(f"isolated dipole p0               {p0:.4f} e nm")
print(f"e^2/(4 pi eps0)                  {coulomb:.5f} eV nm")
print(f"x at full coverage               {x_full:.4f}")
for theta in (0.25, 0.5, 1.0):
    bare = 4 * np.pi * coulomb * n_sites * theta * p0
    print(f"theta {theta:.2f}: x {x_full * theta**1.5:.4f}, "
          f"p/p0 {dipole_formula(theta) / p0:.4f}, "
          f"change {work_formula(theta):.4f} eV, bare {bare:.4f} eV")
print(f"peak coverage, formula           {theta_peak:.4f}")
print(f"peak coverage, numerical search  {theta_found:.4f}")
print(f"peak density                     {n_sites * theta_peak:.3f} nm^-2")
print(f"peak work-function change        {work_peak:.4f} eV")
for target in (1.0, 0.5):
    needed = 2 / (C * (n_sites * target)**1.5)
    print(f"alpha for peak at theta {target:.1f}      {needed:.5f} nm^3")
print(f"mirror limit: peak coverage      {theta_mirror:.4f}")
print(f"mirror limit: peak change        {work_mirror:.4f} eV")
print(f"image height tried               {image_height:.2f} nm")
print(f"that height: peak coverage       {theta_image:.3f}")
print(f"that height: peak change         {work_image:.4f} eV")
for height in (0.0, image_height):
    value = work_iterated(0.5, mirror_kernel(height))
    print(f"theta 0.5, images at {height:.2f} nm     {value:.4f} eV")
print(f"theta 0.5, random sites          {work_random:.4f} eV")
print(f"  standard error of that mean    {error_random:.4f} eV")
print(f"finite dipole length tried       {pair_length:.2f} nm")
print(f"  pair-energy change, theta 0.5  {100 * (S_pair / S_half - 1):.2f} %")
print(f"depolarising field, theta 0.5    {field_half:.3f} V/nm")
print(f"neighbour repulsion, theta 0.25  {repulsion:.4f} meV")
print(f"kT at {temperature:.0f} K                     {thermal:.2f} meV")
print(f"stability limit of x             {x_limit:.4f}")
print(f"fixed-site test: x at full       {x_test:.2f}")
print(f"  lowest response eigenvalue     {modes[0]:.5f}")
print(f"  smallest gain per added atom   {smallest_gain:.2e} p0")
print(f"  square-lattice peak coverage   {test_peak:.4f}")
print(f"  theta p/p0 at peak, at full    {lattice_peak:.4f}, {lattice_full:.4f}")
print("no test failed")
```

Output:

```
C, constant term only            8.377580
C, with 4 nearest neighbours     9.019425
C, with 8 neighbours             9.033607
C, converged series              9.03362168
C, direct sum with tail          9.03362167
C, zeta-function product         9.03362168
potential step / (4 pi n p)      1.000000
site spacing                     0.25 nm
site density                     16.0 nm^-2
polarizability alpha             0.0025 nm^3
isolated dipole p0               0.0040 e nm
e^2/(4 pi eps0)                  1.43996 eV nm
x at full coverage               1.4454
theta 0.25: x 0.1807, p/p0 0.8470, change 0.2452 eV, bare 0.2895 eV
theta 0.50: x 0.5110, p/p0 0.6618, change 0.3832 eV, bare 0.5790 eV
theta 1.00: x 1.4454, p/p0 0.4089, change 0.4736 eV, bare 1.1581 eV
peak coverage, formula           1.2417
peak coverage, numerical search  1.2417
peak density                     19.868 nm^-2
peak work-function change        0.4793 eV
alpha for peak at theta 1.0      0.00346 nm^3
alpha for peak at theta 0.5      0.00978 nm^3
mirror limit: peak coverage      0.7822
mirror limit: peak change        0.3020 eV
image height tried               0.05 nm
that height: peak coverage       1.127
that height: peak change         0.3374 eV
theta 0.5, images at 0.00 nm     0.2864 eV
theta 0.5, images at 0.05 nm     0.2998 eV
theta 0.5, random sites          0.3410 eV
  standard error of that mean    0.0003 eV
finite dipole length tried       0.10 nm
  pair-energy change, theta 0.5  -3.20 %
depolarising field, theta 0.5    0.779 V/nm
neighbour repulsion, theta 0.25  0.1322 meV
kT at 300 K                     25.85 meV
stability limit of x             3.4142
fixed-site test: x at full       3.00
  lowest response eigenvalue     0.12132
  smallest gain per added atom   1.81e-04 p0
  square-lattice peak coverage   0.7631
  theta p/p0 at peak, at full    0.2544, 0.2500
no test failed
```
